# The exact ground state of an equilateral-triangle hard-wall wire: a numerical check

```python
# Result under test: the hard-wall ground state of an equilateral triangle of
# side a is psi = sum_i sin(2 pi d_i/h) = 4 prod_i sin(pi d_i/h), with squared
# transverse wave number k^2 = 16 pi^2/(3 a^2).
# d_i: distance to side i; h = sqrt(3) a/2: height; area = sqrt(3) a^2/4.
# Pure geometry is tested with a = 1; the device example uses nm and eV.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import eigsh

rng = np.random.default_rng(7)
height = np.sqrt(3) / 2
area = np.sqrt(3) / 4
k2_formula = 16 * np.pi**2 / 3


def distances(x, y):
    """Distances to the bottom, left and right sides for a = 1."""
    r3 = np.sqrt(3)
    return np.array([y, (r3 * x - y) / 2, (r3 * (1 - x) - y) / 2])


def psi_sum(x, y):
    return np.sin(2 * np.pi * distances(x, y) / height).sum(axis=0)


def psi_product(x, y):
    return 4 * np.prod(np.sin(np.pi * distances(x, y) / height), axis=0)


# Sample points inside and on the three sides
corners = np.array([[0, 0], [1, 0], [0.5, height]])
inside = rng.dirichlet([1, 1, 1], 120) @ corners
s = (np.arange(40) + 0.5) / 40
walls = np.vstack([np.outer(1 - s, corners[i]) + np.outer(s, corners[(i + 1) % 3])
                   for i in range(3)])
xi, yi = inside.T
xw, yw = walls.T

# Which wave numbers let six plane waves vanish on all walls?
def wave_columns(kh, x, y):
    phase = kh * distances(x, y) / height
    return np.vstack([np.exp(1j * phase), np.exp(-1j * phase)]).T


def wall_misfit(kh):
    """Smallest wall amplitude relative to the total amplitude."""
    stacked = np.vstack([wave_columns(kh, xw, yw), wave_columns(kh, xi, yi)])
    q, _ = np.linalg.qr(stacked)
    return np.linalg.svd(q[:len(xw)], compute_uv=False)[-1]


scan = np.linspace(1.0, 8.0, 141)
misfits = np.array([wall_misfit(v) for v in scan])
away = np.abs(scan - 2 * np.pi) > 0.3
assert misfits[away].min() > 0.02
best = minimize_scalar(wall_misfit, bounds=(5.5, 7.0), method="bounded",
                       options={"xatol": 1e-9})
assert abs(best.x - 2 * np.pi) < 1e-5
_, sing, vh = np.linalg.svd(wave_columns(2 * np.pi, xw, yw))
assert sing[-1] < 1e-10 and sing[-2] > 1e-2
amplitudes = vh[-1].conj() / vh[-1, 0].conj()
assert np.allclose(amplitudes, [1, 1, 1, -1, -1, -1], atol=1e-9)

# Product form, walls, sign and differential equation
assert np.allclose(psi_sum(xi, yi), psi_product(xi, yi), atol=1e-12)
assert np.abs(psi_sum(xw, yw)).max() < 1e-12
assert psi_sum(xi, yi).min() > 0
X, Y = sp.symbols("x y", real=True)
r3 = sp.sqrt(3)
sym_d = [Y, (r3 * X - Y) / 2, (r3 * (1 - X) - Y) / 2]
sym_psi = 4 * sp.prod([sp.sin(2 * sp.pi * d / r3) for d in sym_d])
minus_laplacian = sp.lambdify((X, Y), -sp.diff(sym_psi, X, 2)
                              - sp.diff(sym_psi, Y, 2), "numpy")
assert np.allclose(minus_laplacian(xi, yi), k2_formula * psi_sum(xi, yi),
                   atol=1e-9)

# Quadrature over the triangle
g, w = np.polynomial.legendre.leggauss(40)
g, w = (g + 1) / 2, w / 2
U, V = np.meshgrid(g, g, indexing="ij")
t1, t2 = U.ravel(), ((1 - U) * V).ravel()
weights = 2 * area * (np.outer(w, w) * (1 - U)).ravel()
xq, yq = (np.array([t1, t2, 1 - t1 - t2]).T @ corners).T
mean_square = weights @ psi_sum(xq, yq)**2 / area
assert abs(mean_square - 1.5) < 1e-11
centre_density = psi_sum(0.5, height / 3)**2 / mean_square   # times 1/area
assert abs(centre_density - 4.5) < 1e-10


# Energy identity for u = psi f with an unsymmetric f
def factor(x, y):
    return 1 + 0.7 * x - 1.3 * x * y + 0.9 * y**2


def trial(x, y):
    return psi_sum(x, y) * factor(x, y)


e = 1e-5
ux = (trial(xq + e, yq) - trial(xq - e, yq)) / (2 * e)
uy = (trial(xq, yq + e) - trial(xq, yq - e)) / (2 * e)
excess = weights @ (ux**2 + uy**2) - k2_formula * (weights @ trial(xq, yq)**2)
fx, fy = 0.7 - 1.3 * yq, -1.3 * xq + 1.8 * yq
identity_side = weights @ (psi_sum(xq, yq)**2 * (fx**2 + fy**2))
assert identity_side > 0.01 and abs(excess - identity_side) < 1e-6

# Cubic fall of psi towards a corner, along the bisector
r = 1e-3
c30, s30 = np.cos(np.pi / 6), np.sin(np.pi / 6)
corner_ratio = psi_product(2*r*c30, 2*r*s30) / psi_product(r*c30, r*s30)
assert abs(corner_ratio - 8) < 1e-3


# Linear finite elements on a regular triangular mesh
def solve(n_core, pad=0, side=1.0, kin_core=1.0, kin_shell=1.0,
          barrier=0.0, cut=0, levels=3):
    """Core of n_core mesh steps per side, shell of pad mesh rows around it.
    cut: mesh steps removed at each corner of the outer triangle."""
    m, step = n_core + 3 * pad, side / n_core
    I, J = np.meshgrid(np.arange(m + 1), np.arange(m + 1), indexing="ij")
    up, down = I + J <= m - 1, I + J <= m - 2
    a, b = I[up], J[up]
    c, d = I[down], J[down]
    ei = np.vstack([np.array([a, a + 1, a]).T, np.array([c + 1, c, c + 1]).T])
    ej = np.vstack([np.array([b, b, b + 1]).T, np.array([d, d + 1, d + 1]).T])
    ci, cj = ei.mean(axis=1), ej.mean(axis=1)
    core = (ci > pad) & (cj > pad) & (m - ci - cj > pad)
    kin = np.where(core, kin_core, kin_shell)
    pot = np.where(core, 0.0, barrier)
    stiff = (3 * np.eye(3) - np.ones((3, 3))) / (2 * np.sqrt(3))
    mass = (np.eye(3) + np.ones((3, 3))) * np.sqrt(3) / 4 * step**2 / 12
    nodes = ei * (m + 1) + ej
    rows = np.repeat(nodes, 3, axis=1).ravel()
    cols = np.tile(nodes, (1, 3)).ravel()
    h_el = kin[:, None] * stiff.ravel() + pot[:, None] * mass.ravel()
    m_el = np.ones((len(kin), 1)) * mass.ravel()
    size = (m + 1)**2
    H = coo_matrix((h_el.ravel(), (rows, cols)), shape=(size, size)).tocsr()
    M = coo_matrix((m_el.ravel(), (rows, cols)), shape=(size, size)).tocsr()
    K = m - I - J
    free = (I > 0) & (J > 0) & (K > 0)
    if cut:
        free &= np.maximum(np.maximum(I, J), K) < m - cut
    keep = np.flatnonzero(free.ravel())
    H, M = H[keep][:, keep].tocsc(), M[keep][:, keep].tocsc()
    val, vec = eigsh(H, k=levels, M=M, sigma=0.0, which="LM",
                     v0=rng.standard_normal(len(keep)))
    order = np.argsort(val)
    bary = np.array([I[free], J[free], K[free]]) / m
    return val[order], vec[:, order], M, bary


coarse = solve(40)[0]
fine, vectors, M_fine, bary = solve(80, levels=20)
k2_numeric = (4 * fine[:3] - coarse) / 3
assert abs(k2_numeric[0] / k2_formula - 1) < 2e-5
assert abs(k2_numeric[1] / k2_numeric[2] - 1) < 1e-5
formula_vector = np.sin(2 * np.pi * bary).sum(axis=0)
v = vectors[:, 0]
overlap = abs(v @ (M_fine @ formula_vector)) / np.sqrt(
    (v @ (M_fine @ v)) * (formula_vector @ (M_fine @ formula_vector)))
assert overlap > 0.99999
blunt10 = solve(80, cut=8)[0][0] / fine[0] - 1
blunt20 = solve(80, cut=16)[0][0] / fine[0] - 1
assert 0 < blunt10 < blunt20 < 0.1

# Device example: rough typical GaAs / AlGaAs values
side_nm = 30.0
m_core, m_shell = 0.067, 0.092
barrier_eV, alpha, eps_r = 0.25, 0.6, 12.9
line_density = 2e5                       # electrons per cm
kin0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
kin = kin0 / m_core
k2_wire = k2_formula / side_nm**2
E1 = kin * k2_wire
E2 = kin * k2_numeric[1] / side_nm**2

args = dict(side=side_nm, kin_core=kin, kin_shell=kin0 / m_shell)
wall_limit = solve(60, pad=5, barrier=1e7, **args)[0][0]
assert abs(wall_limit / E1 - 1) < 3e-3
soft_c = solve(60, pad=20, barrier=barrier_eV, **args)[0]
soft_f = solve(120, pad=40, barrier=barrier_eV, **args)[0]
soft_wide = solve(60, pad=28, barrier=barrier_eV, **args)[0]
assert np.abs(soft_wide - soft_c).max() < 1e-5
soft = (4 * soft_f - soft_c) / 3
assert np.abs(soft / soft_f - 1).max() < 5e-3
assert soft[0] < E1

E1_nonpar = (np.sqrt(1 + 4 * alpha * E1) - 1) / (2 * alpha)
n_m = line_density * 100
hartree_scale = const.e * n_m / (4 * np.pi * const.epsilon_0 * eps_r)
fermi = kin * (np.pi * n_m * 1e-9 / 2)**2
ladder = kin * fine / side_nm**2


def thermal(T):
    """Share outside the lowest subband and exp((mu-E1)/kT), Boltzmann."""
    kT = const.k * T / const.e
    z = np.exp(-(ladder - ladder[0]) / kT).sum()
    lam = const.h / np.sqrt(2 * np.pi * m_core * const.m_e * const.k * T)
    return 1 - 1 / z, n_m * lam / (2 * z), kT


share300, fug300, kT300 = thermal(300.0)
share77, fug77, kT77 = thermal(77.0)

print("GEOMETRY, side a = 1")
print(f"kh of best six-wave fit to the walls: {best.x:.6f} (2 pi = {2*np.pi:.6f})")
print(f"relative wall misfit at kh = pi, for this draw of points: {wall_misfit(np.pi):.3f}")
print(f"k^2 a^2 from formula: {k2_formula:.5f}")
print(f"k^2 a^2 from finite elements: {k2_numeric[0]:.5f}")
print(f"overlap of formula and finite-element state: {overlap:.8f}")
print(f"next pair, k^2 a^2 (numerical): {k2_numeric[1]:.4f}, {k2_numeric[2]:.4f}")
print(f"ratio of next level to ground level: {k2_numeric[1]/k2_formula:.5f}")
print(f"mean of psi^2 over the triangle: {mean_square:.6f}")
print(f"centroid density times area: {centre_density:.6f}")
print(f"energy identity, left and right: {excess:.6f}, {identity_side:.6f}")
print(f"k^2 relative to square of equal area: {k2_formula*area/(2*np.pi**2):.5f}")
print(f"psi(2r)/psi(r) near a corner: {corner_ratio:.4f}")
print("EXAMPLE INPUTS (rough typical material values)")
print(f"side: {side_nm:.1f} nm; height: {height*side_nm:.3f} nm")
print(f"cross-section area: {area*side_nm**2:.2f} nm^2")
print(f"mass in wire and barrier: {m_core:.3f}, {m_shell:.3f} electron masses")
print(f"barrier: {barrier_eV:.2f} eV; nonparabolicity: {alpha:.1f} per eV")
print(f"relative permittivity: {eps_r:.1f}; line density: {line_density:.1e} per cm")
print("EXAMPLE RESULTS")
print(f"hbar^2/(2m): {kin:.5f} eV nm^2")
print(f"k_perp^2: {k2_wire:.6f} nm^-2; k_perp: {np.sqrt(k2_wire):.5f} nm^-1")
print(f"hard-wall ground energy: {1e3*E1:.3f} meV = {E1*const.e:.4e} J")
print(f"hard-wall next pair: {1e3*E2:.3f} meV; gap: {1e3*(E2-E1):.3f} meV")
print("NEGLECTED EFFECTS")
print(f"finite-barrier ground energy: {1e3*soft[0]:.2f} meV")
print(f"finite-barrier shift: {100*(soft[0]/E1-1):.1f} percent")
print(f"finite-barrier gap to next level: {1e3*(soft[1]-soft[0]):.2f} meV")
print(f"nonparabolic hard-wall energy: {1e3*E1_nonpar:.3f} meV")
print(f"nonparabolic shift: {100*(E1_nonpar/E1-1):.2f} percent")
print(f"hard walls, corners cut by 10 percent of side: {100*blunt10:+.4f} percent in energy")
print(f"hard walls, corners cut by 20 percent of side: {100*blunt20:+.4f} percent in energy")
print(f"electrostatic scale e^2 n/(4 pi eps): {1e3*hartree_scale:.2f} meV")
print(f"free-electron Fermi energy above subband edge at 0 K: {1e3*fermi:.3f} meV")
print(f"kT at 300 K and 77 K: {1e3*kT300:.2f}, {1e3*kT77:.2f} meV")
print(f"hard-wall Boltzmann share in higher subbands, 300 K: {100*share300:.1f} percent")
print(f"hard-wall Boltzmann share in higher subbands, 77 K: {100*share77:.2f} percent")
print(f"Boltzmann exp((mu-E1)/kT), 300 K and 77 K: {fug300:.3f}, {fug77:.3f}")
print("every check passed")
```

Printed output:

```
GEOMETRY, side a = 1
kh of best six-wave fit to the walls: 6.283185 (2 pi = 6.283185)
relative wall misfit at kh = pi, for this draw of points: 0.588
k^2 a^2 from formula: 52.63789
k^2 a^2 from finite elements: 52.63787
overlap of formula and finite-element state: 1.00000000
next pair, k^2 a^2 (numerical): 122.8214, 122.8214
ratio of next level to ground level: 2.33333
mean of psi^2 over the triangle: 1.500000
centroid density times area: 4.500000
energy identity, left and right: 0.136159, 0.136159
k^2 relative to square of equal area: 1.15470
psi(2r)/psi(r) near a corner: 7.9999
EXAMPLE INPUTS (rough typical material values)
side: 30.0 nm; height: 25.981 nm
cross-section area: 389.71 nm^2
mass in wire and barrier: 0.067, 0.092 electron masses
barrier: 0.25 eV; nonparabolicity: 0.6 per eV
relative permittivity: 12.9; line density: 2.0e+05 per cm
EXAMPLE RESULTS
hbar^2/(2m): 0.56865 eV nm^2
k_perp^2: 0.058487 nm^-2; k_perp: 0.24184 nm^-1
hard-wall ground energy: 33.259 meV = 5.3286e-21 J
hard-wall next pair: 77.603 meV; gap: 44.345 meV
NEGLECTED EFFECTS
finite-barrier ground energy: 22.89 meV
finite-barrier shift: -31.2 percent
finite-barrier gap to next level: 30.34 meV
nonparabolic hard-wall energy: 32.620 meV
nonparabolic shift: -1.92 percent
hard walls, corners cut by 10 percent of side: +0.0282 percent in energy
hard walls, corners cut by 20 percent of side: +1.4448 percent in energy
electrostatic scale e^2 n/(4 pi eps): 2.23 meV
free-electron Fermi energy above subband edge at 0 K: 0.561 meV
kT at 300 K and 77 K: 25.85, 6.64 meV
hard-wall Boltzmann share in higher subbands, 300 K: 29.1 percent
hard-wall Boltzmann share in higher subbands, 77 K: 0.25 percent
Boltzmann exp((mu-E1)/kT), 300 K and 77 K: 0.118, 0.327
every check passed
```
